# Two derivations of van der Pauw's relation for a conducting film: test program

```python
# Result under test: for a uniform, simply connected conducting film with point
# contacts A, B, C, D in cyclic order on its insulating edge,
#     exp(-pi*Ra/Rs) + exp(-pi*Rb/Rs) = 1
# Rs: sheet resistance (ohm per square)
# Ra = (V_D - V_C)/I with current I in at A and out at B
# Rb = (V_A - V_D)/I with current I in at B and out at C
# The resistances come from a resistor network built from the local conduction
# law on small square cells; the network knows nothing of conformal maps.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def four_probe(gx, gy, contacts):
    """Return Ra, Rb and the two-contact resistance A-B.

    gx, gy: sheet conductance of each square cell along x and y (0 = no film).
    contacts: four lists of grid nodes; the nodes of one list are shorted."""
    nx, ny = gx.shape
    node = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    bonds = [(node[:-1, :-1], node[1:, :-1], gx / 2),
             (node[:-1, 1:], node[1:, 1:], gx / 2),
             (node[:-1, :-1], node[:-1, 1:], gy / 2),
             (node[1:, :-1], node[1:, 1:], gy / 2)]
    start = np.concatenate([b[0].ravel() for b in bonds])
    end = np.concatenate([b[1].ravel() for b in bonds])
    g = np.concatenate([b[2].ravel() for b in bonds])
    metal = 1e5 * gx.max()
    for nodes in contacts:
        for p, q in zip(nodes[:-1], nodes[1:]):
            start = np.append(start, node[p])
            end = np.append(end, node[q])
            g = np.append(g, metal)
    size = node.size
    rows = np.concatenate([start, end, start, end])
    cols = np.concatenate([start, end, end, start])
    vals = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    A, B, C, D = [int(node[c[len(c) // 2]]) for c in contacts]
    keep = np.flatnonzero(matrix.diagonal() > 0)
    keep = keep[keep != D]                      # contact D is grounded
    solver = splu(matrix[keep][:, keep].tocsc(), permc_spec="MMD_AT_PLUS_A")

    def potential(source, sink):
        current = np.zeros(size)
        current[source], current[sink] = 1.0, -1.0
        v = np.zeros(size)
        v[keep] = solver.solve(current[keep])
        return v

    v1, v2 = potential(A, B), potential(B, C)
    return v1[D] - v1[C], v2[A] - v2[D], v1[A] - v1[B]


def vdp_sum(Ra, Rb, Rs):
    return np.exp(-np.pi * Ra / Rs) + np.exp(-np.pi * Rb / Rs)


def solve_sheet(Ra, Rb):
    low = 0.999 * np.pi * min(Ra, Rb) / np.log(2)
    high = 1.001 * np.pi * max(Ra, Rb) / np.log(2)
    return brentq(lambda Rs: vdp_sum(Ra, Rb, Rs) - 1, low, high, xtol=1e-10)


def points(coords, n):
    """Single-node contacts from coordinates in mm, n cells per mm."""
    return [[(round(x * n), round(y * n))] for x, y in coords]


# --- Algebraic identity behind the relation in the half plane
a, b, c, d = sp.symbols("a b c d", real=True)
assert sp.expand((d-a)*(c-b) + (b-a)*(d-c) - (d-b)*(c-a)) == 0

# --- Half-plane potential (I = Rs = 1): harmonic, and carries the right current
x, y = sp.symbols("x y", real=True)
phi = -(sp.log((x-a)**2 + y**2) - sp.log((x-b)**2 + y**2)) / (2*sp.pi)
assert sp.simplify(sp.diff(phi, x, 2) + sp.diff(phi, y, 2)) == 0
assert sp.simplify(sp.diff(phi, y).subs(y, 0)) == 0


def phi_num(px, py):                            # source at 0, sink at 2
    return -np.log(np.hypot(px, py) / np.hypot(px - 2, py)) / np.pi


def half_circle_flux(r, step=1e-5):
    def outward(t):
        ct, st = np.cos(t), np.sin(t)
        return -(phi_num((r+step)*ct, (r+step)*st)
                 - phi_num((r-step)*ct, (r-step)*st)) / (2*step) * r
    return quad(outward, 0, np.pi)[0]


flux_source, flux_both = half_circle_flux(1.0), half_circle_flux(5.0)
assert abs(flux_source - 1) < 1e-6 and abs(flux_both) < 1e-6

# --- Rectangle 6 mm x 3 mm: network against the elliptic-function map
n = 40                                          # cells per mm
rect = [(1, 0), (4, 0), (6, 1.5), (2, 3)]
ones = np.ones((6 * n, 3 * n))
rect_net = four_probe(ones, ones, points(rect, n))[:2]
scale = mp.ellipk(0.5) / 3                      # equal K and K' fit sides 2:1
image = [mp.ellipfun("sn", mp.mpc((px - 3) * scale, py * scale), m=0.5)
         for px, py in rect]
assert max(abs(w.imag) for w in image) < 1e-9   # edge goes to the real axis
wa, wb, wc, wd = [float(w.real) for w in image]
rect_map = (np.log(abs((wd-wb)*(wc-wa)/((wd-wa)*(wc-wb)))) / np.pi,
            np.log(abs((wd-wb)*(wc-wa)/((wb-wa)*(wd-wc)))) / np.pi)
assert np.allclose(rect_net, rect_map, rtol=2e-3, atol=0)

# --- Square with corner contacts: Ra = Rb = Rs ln2/pi
sq = np.ones((100, 100))
sq_net = four_probe(sq, sq, [[(0, 0)], [(100, 0)], [(100, 100)], [(0, 100)]])
assert abs(sq_net[0] - np.log(2) / np.pi) < 1e-3
assert abs(sq_net[0] - sq_net[1]) < 1e-8

# --- Worked example: La-doped SrTiO3 film at 300 K, rough typical values
q = const.e
thickness_nm, density_cm3, mobility = 100.0, 1e20, 6.0
g_sheet = q * density_cm3 * mobility * thickness_nm * 1e-7      # siemens
Rs_true = 1 / g_sheet
current = 100e-6                                # ampere
chip_contacts = [(1, 0), (5, 1), (3, 4), (0, 3.5)]              # mm


def chip(n):
    """5 mm square film without its upper right 2 mm square."""
    mid = (np.arange(5 * n) + 0.5) / n
    X, Y = np.meshgrid(mid, mid, indexing="ij")
    return np.where((X > 3) & (Y > 3), 0.0, g_sheet), X, Y


grid_sums = []
for n in (10, 20, 40):
    film, X, Y = chip(n)
    Ra, Rb, _ = four_probe(film, film, points(chip_contacts, n))
    grid_sums.append(vdp_sum(Ra, Rb, Rs_true))
grid_error = abs(grid_sums[-1] - 1)
assert grid_error < 1e-3 and grid_error < abs(grid_sums[0] - 1)
Rs_found = solve_sheet(Ra, Rb)
assert abs(Rs_found / Rs_true - 1) < 1e-3

# Working form with the correction factor f
ratio = (Ra - Rb) / (Ra + Rb)
f = brentq(lambda f: np.cosh(np.log(2)/f*ratio) - 0.5*np.exp(np.log(2)/f),
           0.05, 1.0001)
Rs_naive = np.pi / np.log(2) * (Ra + Rb) / 2
assert abs(f * Rs_naive / Rs_true - 1) < 1e-3

# --- Where the relation fails, and the anisotropic film where it survives
pts = points(chip_contacts, n)
holed = np.where((X > 1) & (X < 2.5) & (Y > 1) & (Y < 2.5), 0.0, film)
hole_Ra, hole_Rb, _ = four_probe(holed, holed, pts)
hole_sum = vdp_sum(hole_Ra, hole_Rb, Rs_true)
assert abs(hole_sum - 1) > 0.01

inset = points([(1, 0.5)] + chip_contacts[1:], n)
in_Ra, in_Rb, _ = four_probe(film, film, inset)
inset_sum = vdp_sum(in_Ra, in_Rb, Rs_true)
inset_shift = solve_sheet(in_Ra, in_Rb) / Rs_true - 1
assert abs(inset_sum - 1) > max(1e-3, 3 * grid_error)

an_Ra, an_Rb, _ = four_probe(1.3 * film, film, pts)
Rs_aniso = solve_sheet(an_Ra, an_Rb)
Rs_geometric = np.sqrt(Rs_true / 1.3 * Rs_true)
assert abs(Rs_aniso / Rs_geometric - 1) < 1e-3

# --- Size of neglected effects for the example
width_mm = 0.4                                  # contact length along the edge
span = range(-round(width_mm * n / 2), round(width_mm * n / 2) + 1)
wide = [[(pts[0][0][0] + s, pts[0][0][1]) for s in span]]
wide += [[(p[0][0], p[0][1] + s) for s in span] for p in pts[1:]]
w_Ra, w_Rb, R_two = four_probe(film, film, wide)
wide_shift = solve_sheet(w_Ra, w_Rb) / Rs_true - 1
assert abs(wide_shift) > 2 * abs(Rs_found / Rs_true - 1)

graded = film * (1 + 0.1 * (X - 2.5) / 2.5)     # thickness +-10 % across chip
gr_Ra, gr_Rb, _ = four_probe(graded, graded, pts)
Rs_mean = 1 / graded[film > 0].mean()
graded_shift = solve_sheet(gr_Ra, gr_Rb) / Rs_mean - 1

permittivity, bending = 300.0, 0.7              # rough; bending in volt
depletion_nm = 1e9 * np.sqrt(2 * permittivity * const.epsilon_0 * bending
                             / (q * density_cm3 * 1e6))
substrate_mm = 0.5
leak_density = 0.01 * density_cm3 * thickness_nm * 1e-6 / substrate_mm
power = current**2 * R_two                      # watt, without contact resistance
kappa = 11.0                                    # W/(m K), rough
heating = power / (2 * kappa * width_mm / 2 * 1e-3)   # all heat at one contact
exponent = 2.5                                  # mobility ~ T^-exponent, rough
drift = (301 / 300)**exponent - 1
spacings = [np.hypot(p[0]-r[0], p[1]-r[1])
            for i, p in enumerate(chip_contacts) for r in chip_contacts[:i]]
thin_ratio = thickness_nm * 1e-6 / min(spacings)

print(f"half-plane flux around source / I: {flux_source:.6f}")
print(f"half-plane flux around both / I: {abs(flux_both):.6f}")
print(f"rectangle images of A,B,C,D: {wa:.4f} {wb:.4f} {wc:.4f} {wd:.4f}")
print(f"rectangle Ra/Rs network, map: {rect_net[0]:.5f} {rect_map[0]:.5f}")
print(f"rectangle Rb/Rs network, map: {rect_net[1]:.5f} {rect_map[1]:.5f}")
print(f"square corners Ra/Rs network: {sq_net[0]:.5f}")
print(f"ln2/pi: {np.log(2)/np.pi:.5f}")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"mobility: {mobility:.1f} cm2/Vs")
print(f"sheet resistance put in: {Rs_true:.2f} ohm/sq")
print("contacts A,B,C,D (x,y) in mm:", chip_contacts)
for cells, s in zip((10, 20, 40), grid_sums):
    print(f"chip sum with {cells} cells per mm: {s:.6f}")
print(f"chip Ra: {Ra:.3f} ohm")
print(f"chip Rb: {Rb:.3f} ohm")
print(f"test current: {current*1e6:.0f} uA")
print(f"voltage for Ra: {Ra*current*1e3:.3f} mV")
print(f"voltage for Rb: {Rb*current*1e3:.3f} mV")
print(f"exp(-pi Ra/Rs) at solved Rs: {np.exp(-np.pi*Ra/Rs_found):.5f}")
print(f"exp(-pi Rb/Rs) at solved Rs: {np.exp(-np.pi*Rb/Rs_found):.5f}")
print(f"lower bracket for Rs: {np.pi*min(Ra,Rb)/np.log(2):.2f} ohm/sq")
print(f"upper bracket for Rs: {np.pi*max(Ra,Rb)/np.log(2):.2f} ohm/sq")
print(f"sheet resistance solved: {Rs_found:.2f} ohm/sq")
print(f"plain mean formula (f=1): {Rs_naive:.2f} ohm/sq")
print(f"correction factor f: {f:.5f}")
print(f"resistivity: {Rs_found*thickness_nm*1e-7*1e3:.3f} mohm cm")
print(f"sum with 1.5 mm square hole: {hole_sum:.4f}")
print(f"sum with A inset 0.5 mm: {inset_sum:.4f}")
print(f"Rs error, A inset 0.5 mm: {100*inset_shift:.3f} %")
print(f"anisotropic (gx=1.3 gy) Rs solved: {Rs_aniso:.2f} ohm/sq")
print(f"geometric mean sqrt(Rx Ry): {Rs_geometric:.2f} ohm/sq")
print(f"Rs error, contacts {width_mm} mm wide: {100*wide_shift:.3f} %")
print(f"Rs vs 1/(mean conductance), +-10 % grade, thicker towards +x: {100*graded_shift:.3f} %")
print(f"relative permittivity (rough): {permittivity:.0f}")
print(f"surface band bending (rough): {bending:.1f} eV")
print(f"depletion width, constant permittivity: {depletion_nm:.1f} nm")
print(f"depleted share of thickness: {100*depletion_nm/thickness_nm:.1f} %")
print(f"substrate thickness: {substrate_mm:.1f} mm")
print(f"substrate density for 1 % of film G: {leak_density:.1e} cm^-3")
print(f"two-contact resistance A-B: {R_two:.0f} ohm")
print(f"dissipated power: {power*1e6:.2f} uW")
print(f"thermal conductivity (rough): {kappa:.0f} W/(m K)")
print(f"local heating estimate, contact above rest of substrate: {heating*1e3:.2f} mK")
print(f"mobility exponent (rough): {exponent:.1f}")
print(f"Rs change for 1 K drift: {100*drift:.2f} %")
print(f"thickness / closest contact spacing: {thin_ratio:.1e}")
print("finished without a failed check")
```

Output:

```
half-plane flux around source / I: 1.000000
half-plane flux around both / I: 0.000000
rectangle images of A,B,C,D: -0.9002 0.5646 1.1892 -2.5049
rectangle Ra/Rs network, map: 0.59081 0.59081
rectangle Rb/Rs network, map: 0.05410 0.05409
square corners Ra/Rs network: 0.22068
ln2/pi: 0.22064
film thickness: 100 nm
electron density: 1.0e+20 cm^-3
mobility: 6.0 cm2/Vs
sheet resistance put in: 1040.25 ohm/sq
contacts A,B,C,D (x,y) in mm: [(1, 0), (5, 1), (3, 4), (0, 3.5)]
chip sum with 10 cells per mm: 0.999710
chip sum with 20 cells per mm: 0.999929
chip sum with 40 cells per mm: 0.999982
chip Ra: 110.869 ohm
chip Rb: 416.203 ohm
test current: 100 uA
voltage for Ra: 11.087 mV
voltage for Rb: 41.620 mV
exp(-pi Ra/Rs) at solved Rs: 0.71547
exp(-pi Rb/Rs) at solved Rs: 0.28453
lower bracket for Rs: 502.50 ohm/sq
upper bracket for Rs: 1886.38 ohm/sq
sheet resistance solved: 1040.28 ohm/sq
plain mean formula (f=1): 1194.44 ohm/sq
correction factor f: 0.87094
resistivity: 10.403 mohm cm
sum with 1.5 mm square hole: 0.6476
sum with A inset 0.5 mm: 1.0032
Rs error, A inset 0.5 mm: -0.531 %
anisotropic (gx=1.3 gy) Rs solved: 912.39 ohm/sq
geometric mean sqrt(Rx Ry): 912.36 ohm/sq
Rs error, contacts 0.4 mm wide: -0.252 %
Rs vs 1/(mean conductance), +-10 % grade, thicker towards +x: 1.647 %
relative permittivity (rough): 300
surface band bending (rough): 0.7 eV
depletion width, constant permittivity: 15.2 nm
depleted share of thickness: 15.2 %
substrate thickness: 0.5 mm
substrate density for 1 % of film G: 2.0e+14 cm^-3
two-contact resistance A-B: 2662 ohm
dissipated power: 26.62 uW
thermal conductivity (rough): 11 W/(m K)
local heating estimate, contact above rest of substrate: 6.05 mK
mobility exponent (rough): 2.5
Rs change for 1 K drift: 0.84 %
thickness / closest contact spacing: 3.3e-05
finished without a failed check
```
